# Lattice mismatch of GaN on c-plane sapphire and the 30-degree rotation: a program that tests the result

```python
"""
Result under test: on c-plane sapphire the cell-to-cell lattice mismatch of GaN,
    f = (film length - substrate length) / substrate length,
is a_f/a_s - 1 (about -33 %) for parallel axes and
sqrt(3)*a_f/a_s - 1 (about +16 %) after a 30 degree in-plane turn.
Symbols: a_f, a_s = in-plane lattice constants of GaN and sapphire (nm);
d = a_s/sqrt(3) = spacing of the idealized oxygen net of sapphire (nm);
strain = strain of a film forced into registry with the substrate.
Material parameters are rough typical values.
"""
import numpy as np
from scipy.optimize import brentq

a_f, a_s = 0.319, 0.476            # nm
alpha_f, alpha_s = 5.6e-6, 7.5e-6  # 1/K, in-plane thermal expansion
T_room, T_growth = 300.0, 1300.0   # K
biaxial_modulus = 450.0            # GPa, GaN in the c-plane
x_oxygen = 0.31                    # oxygen position parameter of sapphire


def hex_cell(a):
    """Columns are the two lattice vectors, 120 degrees apart."""
    return a * np.array([[1.0, -0.5], [0.0, np.sqrt(3) / 2]])


def turn(degrees):
    t = np.radians(degrees)
    return np.array([[np.cos(t), -np.sin(t)], [np.sin(t), np.cos(t)]])


def shortest_parallel(a, degrees, direction):
    """Shortest vector of the turned film lattice along a direction."""
    unit = direction / np.linalg.norm(direction)
    cell = turn(degrees) @ hex_cell(a)
    found = []
    for i in range(-4, 5):
        for j in range(-4, 5):
            v = cell @ np.array([i, j])
            across = unit[0] * v[1] - unit[1] * v[0]
            if abs(across) < 1e-9 and v @ unit > 1e-9:
                found.append(v)
    return min(found, key=np.linalg.norm)


def matched_cell(a, degrees, substrate):
    return np.column_stack([shortest_parallel(a, degrees, substrate[:, k])
                            for k in range(2)])


# Mismatch formulas against enumeration of lattice vectors
f_0 = a_f / a_s - 1
f_30 = np.sqrt(3) * a_f / a_s - 1
substrate = hex_cell(a_s)
strains, area_ratios, lengths = [], [], []
for degrees, f in ((0, f_0), (30, f_30)):
    film = matched_cell(a_f, degrees, substrate)
    length = np.linalg.norm(film[:, 0])
    assert abs((length - a_s) / a_s - f) < 1e-10
    # Deformation that carries the film cell onto the substrate cell
    deformation = substrate @ np.linalg.inv(film)
    strain = -f / (1 + f)
    assert np.allclose(deformation - np.eye(2), strain * np.eye(2), atol=1e-10)
    strains.append(strain)
    lengths.append(length)
    area_ratios.append(abs(np.linalg.det(film) / np.linalg.det(hex_cell(a_f))))
assert np.allclose(area_ratios, [1, 3], atol=1e-9)
assert round(100 * abs(f_0)) == 33 and round(100 * abs(f_30)) == 16
assert f_0 < 0 < f_30


# Oxygen layer built from atomic positions
def oxygen_neighbours(x):
    """Six nearest neighbour vectors of one oxygen atom in its layer."""
    basis = np.array([[x, 0.0], [0.0, x], [-x, -x]])
    vectors = []
    for site in basis:
        for i in range(-2, 3):
            for j in range(-2, 3):
                v = substrate @ (site + np.array([i, j]) - basis[0])
                if np.linalg.norm(v) > 1e-9:
                    vectors.append(v)
    return np.array(sorted(vectors, key=np.linalg.norm)[:6])


d = a_s / np.sqrt(3)
ideal = oxygen_neighbours(1 / 3)
assert np.allclose(np.linalg.norm(ideal, axis=1), d, atol=1e-10)
row_angles = np.degrees(np.arctan2(ideal[:, 1], ideal[:, 0])) % 60
assert np.allclose(row_angles, 30, atol=1e-6)
assert abs((a_f - d) / d - (lengths[1] - a_s) / a_s) < 1e-10
real = np.linalg.norm(oxygen_neighbours(x_oxygen), axis=1)
assert np.allclose(real[:2], real[0]) and np.allclose(real[2:], real[2])
assert real[0] < d < real[2]
assert abs(real.mean() / d - 1) < 0.01


# Ratio a_f/a_s below which the turn lowers the mismatch magnitude
def gain(ratio):
    along = substrate[:, 0]
    sizes = [abs(np.linalg.norm(shortest_parallel(ratio * a_s, g, along))
                 / a_s - 1) for g in (0, 30)]
    return sizes[1] - sizes[0]


crossover = brentq(gain, 0.6, 0.9)
assert abs(crossover - (np.sqrt(3) - 1)) < 1e-9
assert all(gain(r) < 0 for r in (0.4, 0.5, 0.6, a_f / a_s, 0.73))
assert all(gain(r) > 0 for r in (0.74, 0.85, 0.95))

# Registry repeat along a close-packed row, followed site by site
repeat = a_f * d / (a_f - d)
positions = a_f * np.arange(200000)
offset = positions - d * np.round(positions / d)
slips = positions[1:][np.diff(offset) < 0]
counted_repeat = (slips[-1] - slips[0]) / (len(slips) - 1)
# End effects are at most one film spacing over the whole row
assert abs(counted_repeat / repeat - 1) < 1e-4


# Longer matches: first film count with a residual below one percent
def long_match(film_step, substrate_step):
    for m in range(1, 30):
        n = max(1, round(m * film_step / substrate_step))
        residual = m * film_step / (n * substrate_step) - 1
        if abs(residual) < 0.01:
            return m, n, residual
    raise RuntimeError("no match found")


m_0, n_0, res_0 = long_match(a_f, a_s)
m_30, n_30, res_30 = long_match(a_f, d)
assert (m_0, n_0) == (3, 2) and (m_30, n_30) == (6, 7)

# Thermal expansion between room and growth temperature
dT = T_growth - T_room
a_f_hot = a_f * (1 + alpha_f * dT)
a_s_hot = a_s * (1 + alpha_s * dT)
hot = []
for degrees, f in ((0, f_0), (30, f_30)):
    v = shortest_parallel(a_f_hot, degrees, substrate[:, 0])
    f_hot = np.linalg.norm(v) / a_s_hot - 1
    shift = (1 + f) * (alpha_f - alpha_s) * dT
    # The neglected second-order term is about 2e-5
    assert abs(f_hot - f - shift) < 5e-5
    hot.append(f_hot)
cooling_strain = (1 + alpha_f * dT) / (1 + alpha_s * dT) - 1
assert cooling_strain < 0 and abs(cooling_strain) < 0.02 * abs(strains[1])

print(f"GaN lattice constant a_f: {a_f:.3f} nm")
print(f"sapphire lattice constant a_s: {a_s:.3f} nm")
print(f"ratio a_f/a_s: {a_f / a_s:.4f}")
print(f"matched GaN length, parallel axes: {lengths[0]:.4f} nm")
print(f"matched GaN length, turned 30 deg: {lengths[1]:.4f} nm")
print(f"GaN cells in matched cell, parallel: {area_ratios[0]:.0f}")
print(f"GaN cells in matched cell, turned: {area_ratios[1]:.0f}")
print(f"mismatch, parallel axes: {100 * f_0:+.2f} %")
print(f"mismatch, turned 30 deg: {100 * f_30:+.2f} %")
print(f"ratio of magnitudes, turned/parallel: {abs(f_30 / f_0):.3f}")
print(f"registry strain, parallel axes: {100 * strains[0]:+.2f} %")
print(f"registry strain, turned 30 deg: {100 * strains[1]:+.2f} %")
print(f"crossover ratio a_f/a_s: {crossover:.4f}")
print(f"ideal oxygen-net spacing d: {d:.4f} nm")
print(f"oxygen position parameter: {x_oxygen:.2f}")
print(f"real oxygen spacing, 2 short: {real[0]:.4f} nm")
print(f"real oxygen spacing, 4 long: {real[2]:.4f} nm")
print(f"real oxygen spacing, mean of 6: {real.mean():.4f} nm")
print(f"registry repeat, formula: {repeat:.3f} nm")
print(f"registry repeat, counted: {counted_repeat:.3f} nm")
print(f"long match, parallel: {m_0} GaN to {n_0} sapphire cells")
print(f"  residual mismatch: {100 * res_0:+.2f} %")
print(f"long match, turned: {m_30} GaN to {n_30} oxygen spacings")
print(f"  residual mismatch: {100 * res_30:+.2f} %")
print(f"GaN thermal expansion: {alpha_f * 1e6:.1f} 1e-6/K")
print(f"sapphire thermal expansion: {alpha_s * 1e6:.1f} 1e-6/K")
print(f"room temperature: {T_room:.0f} K")
print(f"growth temperature: {T_growth:.0f} K")
print(f"mismatch at growth, parallel: {100 * hot[0]:+.2f} %")
print(f"mismatch at growth, turned: {100 * hot[1]:+.2f} %")
print(f"strain after cooling relaxed film: {100 * cooling_strain:+.3f} %")
print(f"biaxial modulus of GaN: {biaxial_modulus:.0f} GPa")
print(f"stress after cooling: {biaxial_modulus * cooling_strain:+.2f} GPa")
print(f"linear coherent stress, turned: {biaxial_modulus * strains[1]:+.0f} GPa")
print("all assertions hold")
```

Running it gives:

```
GaN lattice constant a_f: 0.319 nm
sapphire lattice constant a_s: 0.476 nm
ratio a_f/a_s: 0.6702
matched GaN length, parallel axes: 0.3190 nm
matched GaN length, turned 30 deg: 0.5525 nm
GaN cells in matched cell, parallel: 1
GaN cells in matched cell, turned: 3
mismatch, parallel axes: -32.98 %
mismatch, turned 30 deg: +16.08 %
ratio of magnitudes, turned/parallel: 0.487
registry strain, parallel axes: +49.22 %
registry strain, turned 30 deg: -13.85 %
crossover ratio a_f/a_s: 0.7321
ideal oxygen-net spacing d: 0.2748 nm
oxygen position parameter: 0.31
real oxygen spacing, 2 short: 0.2556 nm
real oxygen spacing, 4 long: 0.2849 nm
real oxygen spacing, mean of 6: 0.2751 nm
registry repeat, formula: 1.984 nm
registry repeat, counted: 1.984 nm
long match, parallel: 3 GaN to 2 sapphire cells
  residual mismatch: +0.53 %
long match, turned: 6 GaN to 7 oxygen spacings
  residual mismatch: -0.51 %
GaN thermal expansion: 5.6 1e-6/K
sapphire thermal expansion: 7.5 1e-6/K
room temperature: 300 K
growth temperature: 1300 K
mismatch at growth, parallel: -33.11 %
mismatch at growth, turned: +15.86 %
strain after cooling relaxed film: -0.189 %
biaxial modulus of GaN: 450 GPa
stress after cooling: -0.85 GPa
linear coherent stress, turned: -62 GPa
all assertions hold
```
